# Why acoustic phonons give T³ scattering but T⁵ momentum relaxation

Suppose the golden-rule scattering rate of a cold two-dimensional electron gas is put straight into $\mu=e\tau/m$. For the silicon-like model worked out below, at 1 K, the phonon-limited mobility then comes out about 35 times too small: a factor of 34 from the ratio of the two averaged rates derived below, and about 3% more from energy exchange. Cooling makes the error worse, because the scattering rate falls as $T^3$ while the rate that limits the current falls as $T^5$. The two rates count the same collisions. They differ in what each collision is worth: a cold phonon barely turns the electron.

## The model

Electrons of in-plane mass $m$ fill one subband of a well of width $w$ up to the Fermi wavevector $k_F$, with $v_F=\hbar k_F/m$. The gas is degenerate, the band is parabolic and isotropic, and collisions stay within one valley. The phonons are those of the bulk crystal, in equilibrium at temperature $T$. They are longitudinal, with wavevector $\mathbf Q=(\mathbf q,q_z)$ and frequency $\omega=vQ$, where $v<v_F$. Only $\mathbf q$, the in-plane part, is passed to the electron, since the well walls take up $q_z$.

A phonon mode in a crystal of density $\rho$ and volume $V$ has squared displacement amplitude $\hbar/(2\rho V\omega)$. Its dilation is $Q$ times the displacement, and the deformation potential $D$ turns dilation into energy. Hence

$$|M|^2=D^2Q^2\,\frac{\hbar}{2\rho V vQ}=\frac{D^2\hbar Q}{2\rho vV}.$$

A finite well multiplies this by $|I(q_z)|^2$, where $I$ is the Fourier transform of the electron density across the well. It tends to 1 for $q_zw\ll1$. "Unscreened" means that the electrons do not rearrange to weaken this potential.

Thermal phonons have $Q$ of order

$$q_T=\frac{k_BT}{\hbar v}.$$

The low-temperature regime is $q_T\ll k_F$ and $q_Tw\ll1$. I write $x=\hbar\omega/k_BT$, $N=1/(e^x-1)$, $s=v/v_F$, $f$ for the Fermi function at energy $\varepsilon$, and $f_\pm$ for its value at $\varepsilon\pm\hbar\omega$.

## Counting collisions in a Fermi sea

The single-particle rate is the rate at which an excess occupation of one state decays. Through absorption, and the reverse process that refills the state, the occupation changes by

$$-fN(1-f_+)+(1-f)(N+1)f_+ .$$

The coefficient of $-f$ is $N(1-f_+)+(N+1)f_+=N+f_+$. For emission and its reverse it is $(N+1)(1-f_-)+Nf_-=N+1-f_-$.

These factors depend on energy, so I average them with the weight $-\partial f/\partial\varepsilon=f(1-f)/k_BT$, which also governs the current. In equilibrium each process balances its reverse:

$$P\equiv fN(1-f_+)=(1-f)(N+1)f_+ .$$

Therefore

$$f(1-f)(N+f_+)=(1-f)\,fN(1-f_+)+f\,(1-f)(N+1)f_+=(1-f)P+fP=P.$$

To integrate $P$, write $f-f_+=f(1-f_+)-f_+(1-f)$. By the balance condition the last term is $f(1-f_+)N/(N+1)$, so $f-f_+=f(1-f_+)/(N+1)$. Two Fermi steps displaced by $\hbar\omega$ enclose the area $\hbar\omega$, so

$$\int f(1-f_+)\,d\varepsilon=(N+1)\hbar\omega,\qquad \frac1{k_BT}\int P\,d\varepsilon=xN(N+1).$$

Emission is the same set of transitions counted from the upper state, and gives the same average. The total statistical factor is $2xN(N+1)$. It is small for $x\gg1$, because few such phonons exist to be absorbed and the Fermi sea blocks their emission.

## What a collision costs the current

A force along a fixed direction changes the occupation by $\delta f=f(1-f)\Phi$, with $\Phi=u(\varepsilon)\cos\vartheta$ and $\vartheta$ the angle between $\mathbf k$ and the force. Consider a transition from $\mathbf k$ to $\mathbf k'$ by absorption, and its reverse. To first order, the forward flow becomes $P[1+(1-f)\Phi-f_+\Phi']$ and the reverse flow becomes $P[1+(1-f_+)\Phi'-f\Phi]$. Their difference is

$$P(\Phi-\Phi').$$

Let the collision turn the electron by $\theta$. Turns to the left and right are equally likely, so $\cos\vartheta'$ averages to $\cos\theta\cos\vartheta$, and the net loss is proportional to $u(\varepsilon)-\cos\theta\,u(\varepsilon')$. If $u$ is the same at all energies in the thermal layer, which is justified further on, this is $(1-\cos\theta)u$. The momentum-relaxation rate is thus the averaged single-particle rate with each collision weighted by $1-\cos\theta$.

## The cubic rate

Let $\phi$ be the angle between $\mathbf k$ and $\mathbf q$. Energy conservation reads

$$\frac{\hbar^2k_Fq\cos\phi}{m}+\frac{\hbar^2q^2}{2m}=\pm\hbar vQ
\quad\Rightarrow\quad
\cos\phi=\pm\frac{sQ}{q}-\frac{q}{2k_F}.$$

The last term vanishes as $T\to0$ and is dropped at leading order. The term $sQ/q$ does not depend on the scale of $\mathbf Q$, so it stays. Two angles satisfy the condition. At each, the left side changes with $\phi$ at the rate $\hbar^2k_Fq|\sin\phi|/m$, and $q|\sin\phi|=\sqrt{q^2-s^2Q^2}$. The angular integral of the energy delta function is therefore

$$\int_0^{2\pi}\delta(\ldots)\,d\phi=\frac{2m}{\hbar^2k_F\sqrt{q^2-s^2Q^2}}.$$

The golden rule, with the sum over modes written as $V\int d^3Q/(2\pi)^3$, gives

$$\frac1{\tau_{sp}}=\frac{2\pi}{\hbar}\,\frac{1}{8\pi^3}\,\frac{D^2\hbar}{2\rho v}\,\frac{2m}{\hbar^2k_F}\int\frac{q\,dq\,dq_z\;Q\;2xN(N+1)}{\sqrt{q^2-s^2Q^2}} .$$

Use polar coordinates in the half-plane, $q_z=Qc$ and $q=Q\sqrt{1-c^2}$. Then $dq\,dq_z=Q\,dQ\,dc/\sqrt{1-c^2}$, so $q\,dq\,dq_z=Q^2\,dQ\,dc$. The root becomes $Q\sqrt{1-s^2-c^2}$. The integral over direction is

$$\int_{-\sqrt{1-s^2}}^{\sqrt{1-s^2}}\frac{dc}{\sqrt{1-s^2-c^2}}=\pi,$$

whatever the value of $s$. What remains is $2\pi\int Q^2xN(N+1)\,dQ$. The constants in front multiply to $D^2m/(4\pi^2\rho v\hbar^2k_F)$. With $Q=q_Tx$,

$$\frac1{\tau_{sp}}=A\,q_T^3\int_0^\infty\frac{x^3e^x}{(e^x-1)^2}\,dx,\qquad A=\frac{D^2m}{2\pi\rho v\hbar^2k_F}.$$

Since $e^x/(e^x-1)^2=\sum_{j\ge1}je^{-jx}$ and $\int_0^\infty x^ne^{-jx}dx=n!/j^{n+1}$, the integral with $x^n$ equals $n!\sum_j j^{-n}=n!\,\zeta(n)$. Hence

$$\boxed{\frac1{\tau_{sp}}=6\zeta(3)\,A\,q_T^3}$$

The power can be read from the integrand. The volume element of a three-dimensional phonon supplies three powers of $Q$, the coupling supplies one, and energy conservation removes one.

An electron exactly at the Fermi level obeys the same power with a smaller coefficient. There $N+f_+=1/(e^x-1)+1/(e^x+1)=1/\sinh x$, and emission gives the same, so $xN(N+1)$ is replaced by $1/\sinh x=2\sum_{j\,\rm odd}e^{-jx}$. The integral becomes $4\sum_{j\,\rm odd}j^{-3}=\tfrac72\zeta(3)$, which is $7/12$ of the averaged value.

## Two more powers from small angles

The turning angle is set by the part of $\mathbf q$ perpendicular to $\mathbf k$. For $q\ll k_F$, $\theta\simeq q\sin\phi/k_F$, so

$$1-\cos\theta\simeq\frac{\theta^2}{2}=\frac{q^2\sin^2\phi}{2k_F^2}=\frac{q^2-s^2Q^2}{2k_F^2}=\frac{Q^2(1-s^2-c^2)}{2k_F^2}.$$

This weight goes into the previous integral. The directional part changes from $\pi$ to

$$\frac{Q^2}{2k_F^2}\int\sqrt{1-s^2-c^2}\,dc=\frac{Q^2}{2k_F^2}\,\frac{\pi(1-s^2)}{2},$$

the area of a half-disc of radius $\sqrt{1-s^2}$. Relative to the single-particle calculation, the integrand has gained $Q^2(1-s^2)/4k_F^2$. The thermal integral is now $5!\,\zeta(5)=120\,\zeta(5)$, and

$$\boxed{\frac1{\tau_m}=30\zeta(5)(1-s^2)\,\frac{A\,q_T^5}{k_F^2}}$$

The ratio of the two rates is the mean cost of a collision:

$$\langle1-\cos\theta\rangle=\frac{\tau_{sp}}{\tau_m}=\frac{5\zeta(5)}{\zeta(3)}(1-s^2)\left(\frac{q_T}{k_F}\right)^2 .$$

The material constants in $A$ have cancelled. A typical turn is proportional to $T$. Turns to either side are equally likely, so the direction of motion performs a random walk, and the number of collisions needed to lose it grows as $1/T^2$. Collisions whose frequency falls as $T^3$ then relax momentum at a rate falling as $T^5$.

## Why the energy exchange does not spoil the argument

A typical collision changes the electron energy by a few $k_BT$, which is comparable with the width of the thermal layer. These collisions are not elastic on the scale that matters, so the assumption of uniform $u$ needs a reason.

Let $\nu_m(\varepsilon)$ be the $(1-\cos\theta)$-weighted rate at energy $\varepsilon$, and let angle brackets denote the thermal average. Put $u=u_0+\delta u$ with $\langle\delta u\rangle=0$. Energy exchange wipes out $\delta u$ at a rate of order $T^3$, because one collision suffices to move an electron across the layer. What creates $\delta u$ is the spread $\nu_m(\varepsilon)-\langle\nu_m\rangle$, of order $T^5$. Thus $\delta u/u_0$ is of order $T^2$.

The transition weight $P$ is shared equally by a process and its reverse. Averaging the collision term over energy therefore leaves $\langle\nu_mu\rangle=\langle\nu_m\rangle u_0+\langle\nu_m\delta u\rangle$, and the second term is smaller than the first by a factor of order $T^2$. The frequent collisions keep the layer moving as one body, and the small-angle weighting determines how fast that body slows down.

A matrix solution of the linearized Boltzmann equation, with the leading small-angle kernel, tests this for the example below. The lifetime exceeds $1/\langle\nu_m\rangle$ by 2.6% at 1 K when the factor $1-s^2$ is left out of the kernel, by 2.5% when it is kept, and by 2.7% with finite angles and finite well width included. The excess falls by a factor of 4.00 between 0.25 K and 0.125 K, as a $T^2$ correction should, and the power of the relaxation rate over that interval is 4.998. If each energy relaxed independently at its own $\nu_m(\varepsilon)$, the lifetime would be 1.78 times longer, so the mixing matters for the coefficient.

## When all angles are open

If small angles cause the gap between the powers, it should close when phonons can turn the electron through any angle. Take $T$ far above $2\hbar vk_F/k_B$ and also high enough that $x\ll1$ for every $q_z$ the well admits. Hold the gas degenerate by hand, and neglect the phonon energy in the kinematics. Then $xN(N+1)\to1/x=q_T/Q$, which cancels the $Q$ of the coupling.

The delta function at $s\to0$, now with $q/2k_F$ kept, gives $2m/(\hbar^2k_Fq\sqrt{1-q^2/4k_F^2})$. With $q=2k_F\sin(\theta/2)$, the element $dq/\sqrt{1-q^2/4k_F^2}$ becomes $k_F\,d\theta$, with $\theta$ from 0 to $\pi$. All turning angles are equally likely, so $\langle1-\cos\theta\rangle=1$ and the two rates coincide:

$$\frac1{\tau_{sp}}=\frac1{\tau_m}=\frac{D^2m}{2\pi^2\rho v\hbar^2k_F}\;\pi k_F\,q_T\int|I|^2dq_z=\frac{3D^2mk_BT}{2\rho v^2\hbar^3w}.$$

The last form uses $\int|I|^2dq_z=3\pi/w$ for the ground state of an infinite well. Both rates are linear in $T$. Numerical integration at 975 K, forty times $2\hbar vk_F/k_B$ for the example, gives powers of 1.000 and 1.000. The example gas would not be degenerate at that temperature, so this is a test of the cause and not a prediction.

## Numbers for a silicon-like well

Take rough values for a Si/SiGe (001) quantum well: density $10^{12}\ \mathrm{cm^{-2}}$, $w=8$ nm, $m=0.19$ electron masses, $D=9$ eV, $\rho=2.33\ \mathrm{g/cm^3}$, $v=9$ km/s and $T=1$ K. With two spins and two valleys, $k_F=\sqrt{\pi n}=0.177\ \mathrm{nm^{-1}}$. The Fermi energy is 6.3 meV, and $k_BT$ is 1.4% of it. Further, $s=0.083$ and $q_T=0.01455\ \mathrm{nm^{-1}}$, so $q_T/k_F=0.0821$ and $q_Tw=0.12$.

In SI units $A=1.386\times10^{-15}\ \mathrm{m^3/s}$ and $q_T^3=3.08\times10^{21}\ \mathrm{m^{-3}}$. The single-particle rate is

$$6\times1.202\times1.386\times10^{-15}\times3.08\times10^{21}\simeq3.08\times10^{7}\ \mathrm{s^{-1}}.$$

The mean cost of a collision is $4.313\times0.993\times(0.0821)^2=0.0289$, so the momentum rate is $8.9\times10^5\ \mathrm{s^{-1}}$.

Integration over the exact inelastic final states, with finite angles and finite width, gives $3.09\times10^7$ and $9.12\times10^5\ \mathrm{s^{-1}}$. These lie 0.4% and 2.7% above the closed forms. The mean of $1-\cos\theta$ is 0.0295, which corresponds to a typical turn of 14°, and about 34 collisions are needed to relax the momentum. The mobility $e\tau_m/m$ is $1.0\times10^{10}\ \mathrm{cm^2/Vs}$.

The same integration gives the local powers of $T$:

| $T$ (K) | single-particle | momentum |
|---|---|---|
| 0.02 | 3.000 | 5.000 |
| 0.3 | 3.001 | 5.005 |
| 1 | 3.009 | 5.059 |
| 4 | 3.00 | 4.3 |

The 4 K row needs a finer energy grid than the others, because the integrand has a logarithmic peak where $Q$ equals the sum of the initial and final electron wavevectors. The coarser grid behind the numerical output gives 3.042 and 4.472 there, too high by about 0.04 and 0.16.

The momentum power leaves its limit first, for three reasons. Its integrand peaks near $x=5$, so it samples longer wavevectors. Its directional weight $1-s^2-c^2$ also favours phonons with a large in-plane part $q$, which feel the corrections in $q/k_F$ most. Finally, the finite well width weakens the coupling at large $q_z$, which cancels about half of the correction to the single-particle rate at 1 K but much less of the correction to the momentum rate. At 4 K the integrand of the momentum rate peaks at $Q\approx0.33\ \mathrm{nm^{-1}}$, close to $2k_F=0.35\ \mathrm{nm^{-1}}$, where the in-plane transfer is cut off, and the cutoff lowers the power. The finite well width lowers it by a further 0.1. The slight rise above five at 1 K has the sign expected from the factor $1/\sqrt{1-q^2/4k_F^2}$, which exceeds 1 before the cutoff is felt.

## Beside a real well

The mobility of $10^{10}\ \mathrm{cm^2/Vs}$ is far outside anything typical of such wells, where a good sample reaches roughly $10^6\ \mathrm{cm^2/Vs}$. At that value impurities relax momentum at $9.3\times10^9\ \mathrm{s^{-1}}$, about $10^4$ times faster than the model phonons, so the $T^5$ term would be hidden in the resistance.

The assumption that real wells break most strongly within the phonon problem is the absence of screening. In static linear screening by a sheet of zero thickness the potential is multiplied by $q/(q+q_s)$, with $q_s=1.23\ \mathrm{nm^{-1}}$ here for a relative permittivity of 11.7. At 1 K this reduces the single-particle rate to 0.0011 and the momentum rate to 0.0038 of the unscreened values. The finite width of the well weakens the screening: $q_s$ is multiplied by a Coulomb form factor $F(q)$, about 0.85 to 0.9 at the wavevectors that matter at 1 K, and the two ratios rise by about 30%, to 0.0014 and 0.0051. For $q\ll q_s$ the squared factor is $q^2/q_s^2$, which adds two powers to each rate. The computed powers at 0.02 K are 4.998 and 6.997 for the sheet, and 5.00 and 7.00 with $F(q)$. The gap of two survives, since it comes from the angle and not from the coupling.

Silicon's valleys also couple to strain in a way that depends on the direction of $\mathbf Q$, and they admit transverse phonons. With rough constants of 1 eV for dilation and 9 eV for uniaxial strain, and a transverse speed of 5.4 km/s, the unscreened rates at 1 K are 1.5 and 3.0 times those of the isotropic model. These factors are only indicative, because the transverse part of the momentum rate scales as the inverse sixth power of the speed: with the speeds along [100], 8.43 and 5.84 km/s, they become 1.3 and 2.0. A coupling that depends on direction changes the integral over $c$ but not the count of powers of $Q$, so three and five remain. The second subband lies 19 meV higher in the infinite-well estimate, out of reach at 1 K.

The cubic and fifth-power laws therefore belong to the phonon part of an unscreened, cold, degenerate gas. The gas must also be clean enough that $q_T$ times the impurity mean free path is large, since the derivation gives each electron a sharp momentum. At the impurity mobility quoted above this product is 170 at 1 K but only 3.4 at 0.02 K, so in such a well the laws cannot be followed to arbitrarily low temperature. The numerical output lists the remaining values.

## Calculated quantities

```
Inputs: rough values, Si/SiGe (001) well
electron density: 1e+12 cm^-2
well width: 8 nm
in-plane mass: 0.19 electron masses
deformation potential: 9 eV
mass density: 2.33 g/cm^3
LA and TA sound speeds: 9 and 5.4 km/s
temperature: 1 K
Fermi wavevector: 0.1772 nm^-1
Fermi energy: 6.3 meV
v/vF: 0.08334
temperature 2 hbar v kF/kB: 24.37 K
thermal phonon wavevector qT: 0.01455 nm^-1
qT/kF: 0.08207
qT*width: 0.1164
Rates at the example temperature
single-particle, closed form: 3.076e+07 s^-1
single-particle, full integral: 3.089e+07 s^-1
momentum, closed form: 8.875e+05 s^-1
momentum, full integral: 9.118e+05 s^-1
mean of 1-cos(theta): 0.02951
rms-type angle sqrt(2*mean): 13.92 deg
phonon mobility, full: 1.015e+10 cm^2/Vs
Local powers of T: single-particle, momentum
T = 0.02 K: 3.000, 5.000
T = 0.3 K: 3.001, 5.005
T = 1 K: 3.009, 5.059
T = 4 K: 3.042, 4.472
all angles open, 975 K: 1.000, 1.000
screened, 0.02 K: 4.998, 6.997
TA valley coupling, 0.02 K: 3.000, 5.000
Checks: ratios (single-particle, momentum)
Monte Carlo/integral, 0.3 K: 0.999, 1.000
integral/closed, 0.02 K: 1.00000, 1.00001
Fermi-level/averaged single-particle rate: 0.5833
Boltzmann lifetime excess, 1 K: 2.564 percent
excess at 0.25 K / at 0.125 K: 4.003
Boltzmann power, 0.125-0.25 K: 4.998
lifetime ratio if energies did not mix: 1.784
Neglected effects at the example temperature
screening wavevector: 1.228 nm^-1
screened/unscreened: 0.00111, 0.00377
directional LA+TA / isotropic LA: 1.47, 2.96
kB*T/Fermi energy: 0.01368
second-subband spacing: 19.16 meV
assumed impurity mobility: 1e+06 cm^2/Vs
impurity momentum rate: 9.257e+09 s^-1
impurity/phonon momentum rate: 1.015e+04
qT * impurity mean free path: 169.7
```
